Why MOSFET substrate current peaks at an intermediate gate voltage

Q: I hold the drain of a long-channel n-type silicon MOSFET at 5 V and sweep the gate. The drain current rises all the way, but the substrate current rises, peaks and falls. Where does the substrate current come from?

A: From impact ionisation near the drain. A few channel electrons gain enough energy there to create electron-hole pairs. The new electrons go to the drain and the holes to the substrate. If each channel electron creates M pairs on average, M is small, and all the holes are collected, then

I_sub = M I_D.

The gate acts on both factors. I_D counts the electrons that make the attempt; M measures how often one succeeds, and depends on the lateral field. Source and substrate are grounded throughout, and all voltages are referred to them.

Q: Start with I_D. What does the gate do to it?

A: Let V_T be the threshold voltage, C_ox the oxide capacitance per area, μ the mobility, and W and L the channel width and length. Where the channel potential is V, the electron charge per area has magnitude C_ox(V_G − V_T − mV). The body factor m, slightly above 1, accounts for the growth of depletion charge along the channel. In a long channel the charge falls to nearly zero at the saturation voltage

u = (V_G − V_T)/m.

The current is the same at every position. Integrating I_D dx = W μ C_ox (V_G − V_T − mV) dV from source to saturation point, with V_G − V_T = mu, gives

I_D L = W μ C_ox (mu² − mu²/2),
I_D = (W/L) μ C_ox m u²/2.

So I_D grows as the square of the gate overdrive V_G − V_T. This holds in strong inversion with constant mobility.

Q: A higher gate voltage puts more vertical field on the device. Why should the lateral field at the drain fall?

A: Because the total drop V_D is fixed. The channel takes u of it, and the short region next to the drain takes the rest,

U = V_D − u.

Raising V_G raises u, so U shrinks. To turn U into a field we need the length over which it drops.

Take a box of silicon under the gate, of depth x_j, in the region where electrons move at their saturated velocity. Let F = dV/dx be the magnitude of the lateral field, with x running towards the drain. The field vector points towards the source, so per unit area of surface its net outward flux is −ε_s x_j dF/dx. The gate sends in a flux C_ox(V_g − V), where V_g is the gate voltage less the flat-band voltage and the surface band bending at the source. The box holds depletion charge −q_b and electron charge −q_n per area. I neglect flux through the bottom. Gauss's law then reads

−ε_s x_j dF/dx − C_ox(V_g − V) = −(q_b + q_n).

At fixed current and fixed velocity q_n does not change along x, and I take q_b as constant too. At the start of the region, x = 0, V = u. There I neglect dF/dx against its much larger values near the drain, so q_b + q_n = C_ox(V_g − u). Substituting this,

ε_s x_j dF/dx = C_ox(V − u).

With C_ox = ε_ox/t_ox, where t_ox is the oxide thickness, this becomes

d²V/dx² = (V − u)/l², l² = (ε_s/ε_ox) x_j t_ox.

If the field at x = 0 is the onset field F_on of velocity saturation, the solution is

V − u = l F_on sinh(x/l), F = F_on cosh(x/l).

At the drain V − u = U. Using cosh² = 1 + sinh², the peak field F_m obeys

F_m² = (U/l)² + F_on².

When U/l is much larger than F_on, F_m ≈ U/l. With l fixed, the peak field falls as the gate voltage rises.

Q: That fall is gradual, while the current grows quadratically. How can the field win?

A: Through the steepness of ionisation. I use a local rate per unit length, α₀ exp(−B/F). Then

M = ∫ α₀ exp(−B/F) dx.

From the profile, dF/dx = √(F² − F_on²)/l. Where F is much larger than F_on, which is where nearly all the ionisation happens, dx = l dF/F. Setting t = B/F gives dF/F = −dt/t, and the limits become B/F_m and B/F_on. The second is so large that it can be replaced by infinity:

M = α₀ l E₁(z), z = b/U, b = Bl,

where E₁(z) = ∫ exp(−t) dt/t from z to infinity is the exponential integral. For large z it tends to exp(−z)/z. A modest drop in U raises z and cuts M by a large factor.

Q: Then what decides where the peak is?

A: A balance of fractional changes. At fixed V_D,

d ln I_D/du = 2/u.

For M we need dE₁/dz = −exp(−z)/z. Since dU/du = −1, dz/du = b/U² = z/U. Therefore

d ln M/du = −g(z)/U, g(z) = exp(−z)/E₁(z).

The substrate current is stationary when the two slopes cancel:

2/u = g(z)/U.

Below this point the current gains faster than ionisation loses; above it, the reverse.

Q: Could there be two peaks?

A: Not in this model. In the integral for E₁, replacing 1/t by its largest value 1/z gives E₁ < exp(−z)/z, so g > z. Differentiating,

d ln g/dz = −1 + exp(−z)/(z E₁) = g/z − 1 > 0.

So g increases with z. As u rises, U falls and z rises, and g/U increases. Meanwhile 2/u decreases. The two sides can cross only once. They do cross, because 2/u diverges at u = 0 and g/U diverges at u = V_D. The total slope changes from positive to negative there, so the crossing is a maximum.

Q: Can I find the peak without special functions?

A: You can bracket it. We have g > z. There is also an upper bound, g < z + 1. To see it, let h = exp(−z)/(z + 1). Then

−dh/dz = exp(−z)(z + 2)/(z + 1)² < exp(−z)/z = −dE₁/dz,

because z(z + 2) < (z + 1)². Both h and E₁ vanish at infinity, so integrating from z to infinity gives h < E₁, which is g < z + 1.

Put g = z + 1 in the peak condition. This overstates the loss, so it puts the crossing too early and gives a lower bound on u:

2/u = (b + U)/U²,
2U² = (V_D − U)(b + U),
3U² + (b − V_D)U − bV_D = 0,
U = [V_D − b + √((V_D − b)² + 12bV_D)]/6.

Put g = z instead, and the crossing comes too late, which gives an upper bound on u:

2U² = b(V_D − U),
U = [−b + √(b² + 8bV_D)]/4.

If b is much larger than V_D, both give u ≈ 2V_D²/b: for very steep ionisation the peak sits just above threshold. In the opposite limit, b much smaller than V_D, g tends slowly to zero and the peak moves towards u = V_D, because M then hardly responds until U is nearly gone.

Q: Put in numbers for a device like mine.

A: I take rough typical values for an older long-channel silicon technology with an SiO2 gate oxide: t_ox = 20 nm, x_j = 250 nm, L = W = 10 µm, V_T = 0.7 V, m = 1.2 and μ = 500 cm2/Vs. The relative permittivities are 11.7 for silicon and 3.9 for the oxide. For ionisation, α₀ = 2.0×10⁶ /cm and B = 1.7 MV/cm, also rough. Then

l = √(3 × 250 × 20) nm = 122.5 nm,
b = 1.7 MV/cm × 122.5 nm = 20.82 V.

The lower bound has U = (−15.8 + 38.7)/6 = 3.82 V, so u = 1.18 V. The upper bound has U = (−20.82 + 35.59)/4 = 3.69 V, so u = 1.31 V. Solving the full condition numerically gives u = 1.197 V, hence

V_G = 0.7 + 1.2 × 1.197 = 2.14 V.

Here U = 3.80 V, z = 5.48 and U/l = 0.31 MV/cm. With C_ox = 0.173 µF/cm2, the square law gives I_D = 74 µA. The ionisation factor is M = 0.016, so I_sub = 1.2 µA.

Q: You dropped velocity saturation from the drain current. Does that matter at 10 µm?

A: A little. Let the velocity be μF/(1 + F/F_on) below the onset field and v_sat above it. The two join if F_on = 2v_sat/μ. With v_sat = 1.0×10⁷ cm/s, F_on = 0.040 MV/cm and F_on L = 40 V. The current of the gradual channel must match the current carried at v_sat:

(W/L) μ C_ox [(V_G − V_T)u − mu²/2]/[1 + u/(F_on L)] = W C_ox v_sat (V_G − V_T − mu).

Insert v_sat = μF_on/2 and clear the denominators:

2(V_G − V_T)u − mu² = (F_on L + u)(V_G − V_T − mu).

The terms in u² cancel, leaving

u = F_on L (V_G − V_T)/(V_G − V_T + m F_on L).

For F_on L much larger than the overdrive this returns u = (V_G − V_T)/m. I used this u, its current, and the full cosh profile, integrating the ionisation rate numerically. At V_D = 5 V:

V_G = 1.20 V: I_D = 8.9 µA, F_m = 0.377 MV/cm, M = 0.050, I_sub = 0.45 µA
V_G = 1.60 V: I_D = 28.6 µA, F_m = 0.350 MV/cm, M = 0.034, I_sub = 0.97 µA
V_G = 2.22 V: I_D = 80.9 µA, F_m = 0.310 MV/cm, M = 0.016, I_sub = 1.32 µA
V_G = 3.00 V: I_D = 182 µA, F_m = 0.262 MV/cm, M = 0.0051, I_sub = 0.93 µA
V_G = 4.00 V: I_D = 367 µA, F_m = 0.202 MV/cm, M = 0.00060, I_sub = 0.22 µA

The third line is the maximum, about 0.09 V above the simple estimate. To see why velocity saturation pushes the peak up, let s = (V_G − V_T)/(m F_on L), about 0.03 here. The formula for u gives du/dV_G = 1/[m(1 + s)²], lower than before by a fraction of about 2s, and M falls more slowly by at least that fraction. Inserting u in the current gives I_D proportional to (V_G − V_T)²/(1 + s), whose logarithmic slope is lower by a fraction of only about s/2. So the fall of M is weakened more than the rise of I_D. This gives about 0.06 V of the shift. Most of the rest comes from the onset field in the cosh profile, which keeps the peak field slightly above U/l.

Q: Show me the competition in that list.

A: From 1.20 to 2.22 V the current grows 9.1 times while M falls to 0.32 of its value. The product grows 2.9 times. From 2.22 to 3.00 V the current grows only 2.25 times, while M falls to 0.31 of its value, so the product drops to 0.71. The field fell by just 16% in that second interval. Had it stayed at its value for 2.22 V, the substrate current at 3.00 V would have been 2.25 × 1.32 = 3.0 µA instead of 0.93 µA. Without the falling field there is no peak.

Q: What happens at the far ends of the sweep?

A: Near and below threshold the square law fails, and the current falls exponentially as V_G is lowered. The drain field is then near its largest, but few electrons pass through it. At the other end, once u reaches V_D, the transistor leaves saturation and the high-field region is gone. In this velocity model the channel field is then no higher than F_on, where B/F_on = 42.5 and ionisation is negligible.

The local rate itself becomes doubtful when U is near the silicon gap, about 1.1 V, since an electron can then hardly gain the energy to make a pair. In the simple model I_sub at U = 1.12 V is already about 7×10⁻⁶ of its peak, so this does not disturb the peak at V_D = 5 V. At a drain bias of only a volt or two it would.

Q: If I raise the drain bias, does the peak stay put?

A: It moves to higher V_G. At a given u, a larger V_D means a larger U and a smaller g/U, so the current keeps winning for longer. The fuller model gives peaks at 1.77, 2.22 and 2.73 V for V_D = 4, 5 and 6 V.

The ratio V_G/V_D at the peak is 0.442, 0.445 and 0.455, which looks like a law but is not one. The overdrive share (V_G − V_T)/V_D rises from 0.27 to 0.34, while the threshold share V_T/V_D falls from 0.18 to 0.12. In this device the two trends nearly cancel.

Q: How closely should my measurement agree?

A: Expect the rise, the peak and the fall. For these parameters the model puts the peak below half the drain bias, but the real drain profile can shift it. Do not expect the magnitude from rough constants. Of the assumptions I varied, two matter most.

The first is the box. It needs a nearly uniform lateral field down to x_j, which 250 nm under a 20 nm oxide does not give. For a slab with no flux through its bottom, let the potential deviation be cos[k(x_j − y)] exp(kx), with y the depth. It satisfies Laplace's equation, and continuity of displacement at the oxide requires

k tan(k x_j) = ε_ox/(ε_s t_ox).

For small k x_j the slowest decay has 1/k = l, but here a numerical solution gives 1/k = 196 nm. Using that length in place of l moves the peak to 1.87 V and lowers it to 0.066 µA. This shows how sensitive the result is to the length; it is not a corrected value. If the drain edge is abrupt and at one potential over its whole depth, faster-decaying solutions are needed as well. They raise the surface field close to the drain. With the local rate, the result then depends on the depth of the electrons. Within about 5 nm of the surface the peak rises to some 15 to 50 µA and moves to between 3.0 and 3.6 V, above half the drain bias. At a depth of 50 nm it stays near 2.2 V and 1 µA. The real junction profile decides the balance.

The second is the local rate. Electron energy follows the field with a delay. Describe it by an effective field,

dF_eff/dx = (F − F_eff)/λ.

For F growing as exp(x/l), the solution growing at the same rate is F_eff = F/(1 + λ/l). This is the same as multiplying B by 1 + λ/l. For a rough λ = 65 nm the factor is 1.53; with B scaled by it, the peak moves to 1.87 V and drops to 0.055 µA. Solving the delay equation for the full cosh profile, with F_eff = F_on at x = 0, gives nearly the same: 1.90 V and 0.060 µA. This leaves out ionisation by electrons still hot inside the drain. If α₀ and B were fitted to substrate currents with the local formula, they already absorb some of the delay, and the correction should not be applied again in full.

Each change alone thus moves the peak by about 0.35 V and its height by a factor of 20 or more. I have not combined them. The single maximum survives each one.

Q: And the smaller effects, including temperature?

A: Again one change at a time, with V_D = 5 V. If vertical field reduces the mobility by the factor 1/[1 + 0.1(V_G − V_T)], with the overdrive in volts, the peak is at 2.17 V. The high-field region is 335 nm long at the peak, 3.4% of the channel; dividing I_D by the remaining fraction of the length leaves the peak at 2.22 V. The box held q_b constant, although m describes its growth with V; keeping that growth divides l² by m, so l = 112 nm, and the peak is at 2.30 V and 2.1 µA.

At 400 K I scale the mobility as T^(−3/2) from 300 K. I take B as inversely proportional to the electron mean free path, and that path as proportional to tanh(E_p/2kT) for emission and absorption of phonons of energy E_p = 63 meV. This multiplies B by 1.16. V_T and v_sat are held fixed. The peak is then at 2.11 V and 0.34 µA. Both less current and less ionisation contribute to the drop.

Q: Would a short channel behave the same way?

A: Not necessarily. From the formula above, u can never exceed F_on L. For L = 10 µm that ceiling is 40 V, far above V_D, so the gate can use up all of U. For L = 1 µm and the same F_on it is 4 V. At V_D = 5 V at least 1 V then remains for the drain region however high the gate goes. M then levels off while the current still grows, so the argument for a single peak no longer covers every gate voltage.

For L = 1 µm, with constant μ and l, the formulas as written peak near V_G = 3.3 V and turn up again only near 260 V. These figures are fragile, because the high-field region already fills a third of this channel. Subtracting its length from L, in both u and I_D, moves the peak to about 5.5 V and the upturn to about 35 V. Either way the upturn lies beyond the breakdown of a 20 nm oxide. At L = 0.5 µm the same formulas give no peak at all, but the high-field region then takes up much of the channel and the model cannot be trusted. The simple formulas need a long channel in a definite sense: F_on L must be much larger than the overdrive.

Numbers in the example were calculated in double precision.
